Lecturer: Take an infinite chain of orthonormal sites n with spacing d, nearest-neighbour hopping energy γ > 0 and a uniform force F(t). The premises are one band, one particle and no scattering. The site amplitudes obey

iħ dcₙ/dt = −γ(cₙ₊₁ + cₙ₋₁) − F(t) d n cₙ.

Without force, a wave e^(ikn) has energy −2γ cos k, so the band width is 4γ. The particle starts on site 0 at t = 0. We study F = F₀ cos Ωt with F₀ > 0, where Ω = 0 is the static case.

Student: That leaves γ, d, F₀, Ω, t and ħ. Can dimensional analysis tell me how far the particle spreads?

Lecturer: It gives the variables. Force and spacing enter through the Bloch frequency ω = F₀d/ħ. Dividing the equation by ħΩ leaves three pure numbers,

r = 2γ/(ħΩ), K = ω/Ω, τ = Ωt.

In the static case two remain, Λ = 4γ/(F₀d) and ωt. The dependence on them needs the solution.

Student: But the Hamiltonians at different times don't commute, so you can't just exponentiate their integral.

Lecturer: First remove the force. Put cₙ = e^(inη) bₙ with η(t) = (d/ħ) ∫₀ᵗ F(s) ds. The transform b(k) = Σₙ bₙ e^(−ikn) then obeys

iħ ∂b/∂t = −2γ cos(k + η) b.

Each k evolves separately and acquires the factor exp[iz cos(k + φ)], where z ≥ 0 and φ are defined by

z e^(iφ) = (2γ/ħ) ∫₀ᵗ e^(iη(s)) ds.  (1)

The Jacobi–Anger expansion in Bessel functions, e^(iz cos θ) = Σₘ iᵐ Jₘ(z) e^(imθ), inverts the transform. The propagator from site m to site n is

Uₙₘ = e^(inη) (i e^(−iφ))ⁿ⁻ᵐ Jₙ₋ₘ(z).

For our initial state, Parseval's theorem makes ⟨n²⟩ the average of |∂b/∂k|² = z² sin²(k + φ) over k. Hence, for any F(t),

Pₙ = |cₙ|² = Jₙ(z)², ⟨n²⟩ = z²/2.  (2)

Student: Then P₋ₙ = Pₙ. A force that produces no drift?

Lecturer: One site contains all k with equal weight, and the velocity (2γd/ħ) sin(k + η) averages to zero. The force controls the width, zd/√2. For small z the Bessel series gives

P₀ = 1 − z²/2 + 3z⁴/32 + …

For large argument use Hankel's expansion,

J₀(x) = √(2/(πx)) [cos(x − π/4) + sin(x − π/4)/(8x) + O(x⁻²)].  (3)

Squaring it gives

P₀ = [1 + sin 2z − (cos 2z)/(4z) + O(z⁻²)]/(πz).

The crossover from one occupied site to many lies at z ≈ 1, where ⟨n²⟩ ≈ 1/2.

Student: Surely a stronger static force spreads the particle faster.

Lecturer: Insert η = ωt in (1):

z = Λ |sin(ωt/2)|.

The packet breathes, returning to site 0 after each Bloch period 2π/ω. For ωt ≪ 1,

⟨n²⟩ = 2(γt/ħ)² [1 − (ωt)²/12 + …].

The leading term is ballistic and independent of the force, and the correction slows the spreading. The ballistic line z = 2γt/ħ reaches the ceiling Λ at the crossover time 2/ω.

For a weak force, Λ ≫ 1, the largest width Λd/√2 covers many sites and scales as 1/F₀. For a strong force, Λ ≪ 1, the particle stays mostly at home, with P₀ ≈ 1 − (Λ²/2) sin²(ωt/2). The crossover Λ = 1 lies where the energy step F₀d equals the band width.

Student: An alternating force averages to zero, so it shouldn't confine anything.

Lecturer: What gets averaged is e^(iη), with η = K sin τ. Its mean over a period is J₀(K), so (1) becomes

z e^(iφ) = r ∫₀^τ e^(iK sin u) du = r [J₀(K) τ + w(τ)],  (4)

where w has period 2π and w(0) = 0. After whole periods, w and η vanish, and the propagator is that of a force-free chain with hopping γJ₀(K). The motion is therefore bounded precisely when J₀(K) = 0. This is dynamic localization.

For K ≪ 1 the effective hopping is γ(1 − K²/4 + …), so at fixed F₀ the effect of a fast drive fades as 1/Ω². The crossover lies at K ≈ 1, where the phase η swings by a radian. For K ≫ 1, equation (3) gives an oscillating hopping with envelope γ√(2/(πK)).

To find the jth zero, put K = β + ε with β = (j − 1/4)π. Then (3) requires tan ε ≈ 1/(8β), so

Kⱼ ≈ β + 1/(8β).

For j = 1 this gives 2.409, against the numerical root K₁ = 2.405.

Student: Doesn't that averaging need a high frequency? And does bounded mean staying on one site?

Lecturer: Equation (4) holds for any r, and r sets the size of the excursion. At a zero of J₀ the integral vanishes after each period. Its integrand has modulus one, and no τ is farther than π from a multiple of 2π, so z ≤ πr. For r ≪ 1 this gives 1 − P₀ ≤ ⟨n²⟩ ≤ π²r²/2.

At K₁ and half a period, the real part of the integral is πJ₀(K₁) = 0, which leaves

z = rS, S = ∫₀^π sin(K₁ sin u) du = 2.36.

For r ≫ 1 the packet thus covers many sites before it refocuses. The crossover lies at r = 1/S.

Student: Suppose I miss the zero slightly.

Lecturer: Put K = K₁ + δ. With J₀′ = −J₁, Bessel's equation gives J₀″(K₁) = J₁(K₁)/K₁, so

J₀(K) = −J₁(K₁) δ [1 − δ/(2K₁) + …].

The widths after whole periods lie on a straight line in time. It reaches one spacing, z = √2, at

t₁ = ħ/(√2 γ |J₀(K)|),

which diverges as 1/|δ|.

Student: I still see a contradiction. As Ω → 0 I should recover bounded Bloch breathing, yet (4) grows without bound for almost every K.

Lecturer: The limits Ω → 0 and t → ∞ do not commute. For Ωt ≪ 1,

η = ωt − ωΩ²t³/6 + …

For K ≫ 1 the phase lags the static one by a radian at t* ≈ (6/(ωΩ²))^(1/3). This time diverges as Ω → 0, so at fixed t you recover the static result.

At fixed Ω, however, the force passes through zero twice per period, and there η is stationary. By the stationary-phase method these instants contribute √(2π/K) e^(±i(K − π/4)) to the integral in (4). When they add in phase, z gains r√(8π/K) = Λ√(2πK) per period, which exceeds the static ceiling Λ. When they cancel, you have dynamic localization.

Student: Where do these crossovers fall for a GaAs/AlGaAs superlattice?

Lecturer: Model its miniband by our chain, with the motion along the layers separated off. Take an assumed period d = 10 nm and an assumed hopping γ = 5 meV, so that the numbers belong to this model. Reversing F conjugates (1) and leaves z unchanged, so for an electron in a field of amplitude E₀ we may use F₀ = eE₀.

The miniband is 20 meV wide, and Λ = 1 falls at 20 kV/cm. A static field of 10 kV/cm gives Λ = 2 and a Bloch period of 0.414 ps. Ballistic spreading crosses over at 0.132 ps, and the width peaks at 14.1 nm. If the same field alternates at Ω/2π = 0.1 THz, then K = 24.2 and t* ≈ 1.00 ps.

At Ω/2π = 1 THz we have r = 2.42. The crossover K = 1 lies at 4.14 kV/cm and the first localization at 9.95 kV/cm. There the width reaches 40.3 nm at half period and returns to zero at the full period. An amplitude 1% too high gives t₁ = 7.49 ps.

Student: So at that frequency the localized electron still visits several wells.

Lecturer: Yes. To bring z at half period below one you need r < 1/S, which means a frequency above 5.70 THz. Holding K = K₁ makes the field grow in proportion to the frequency, so the amplitude must then exceed 56.6 kV/cm.